# Quadratic Piezoelectric Correction for AlN Coherently Strained to GaN: test program

```python
"""Quadratic piezoelectric polarization of AlN strained coherently to GaN.

Result under test: for P(s) = L*s + Q*s**2, the neglected quadratic term is
R = Q*s/L of the linear term, about ten percent for AlN on GaN.
s: basal strain (a_GaN-a_AlN)/a_AlN; P: polarization along +c, C/m2;
L: slope at zero strain; Q: quadratic coefficient, different for each sign of s.
A barrier of thickness d and permittivity eps converts the omitted charge into
a field and a threshold shift. Material inputs are rough typical values,
except L and Q, which are the Bernardini-Fiorentini fit coefficients.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q_e, epsilon_0, hbar, m_e
from scipy.integrate import quad
from scipy.optimize import brentq

# Fit coefficients, C/m2
L = -1.808
Q_TENSILE = -7.888
Q_COMPRESSIVE = 5.624

# Rough material and device inputs, SI units
a_AlN, a_GaN = 0.3112e-9, 0.3189e-9
C11, C12, C13, C33, C44 = 400e9, 140e9, 110e9, 380e9, 120e9
e31, e33, e15 = -0.60, 1.50, -0.40
Psp_AlN, Psp_GaN = -0.090, -0.034
eps_AlN, eps_GaN = 10.0 * epsilon_0, 9.5 * epsilon_0
d = 4e-9
n_on = 3e17
breakdown_field = 12e8
gate_barrier = 2.5 * q_e
tunnel_mass = 0.3 * m_e
heating = 200.0
alpha_AlN, alpha_GaN = 4.2e-6, 5.6e-6
pyro_difference = 3e-6


def fit_polarization(strain):
    """Piecewise fit for the piezoelectric polarization of AlN."""
    coefficient = Q_TENSILE if strain > 0 else Q_COMPRESSIVE
    return L * strain + coefficient * strain**2


s = (a_GaN - a_AlN) / a_AlN

# Linear response: full Voigt problem with a stress-free top surface.
stiffness = np.zeros((6, 6))
stiffness[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
stiffness[3, 3] = stiffness[4, 4] = C44
stiffness[5, 5] = (C11 - C12) / 2
piezo = np.zeros((3, 6))
piezo[2, :3] = [e31, e31, e33]
piezo[0, 4] = piezo[1, 3] = e15


def strained_layer(strain, field):
    """Return axial strain and strain-induced polarization along c."""
    voigt = np.array([strain, strain, 0.0, 0.0, 0.0, 0.0])
    free = [2, 3, 4]
    load = piezo.T @ np.array([0.0, 0.0, field]) - stiffness @ voigt
    voigt[free] = np.linalg.solve(stiffness[np.ix_(free, free)], load[free])
    return voigt[2], (piezo @ voigt)[2]


axial, P_tensor = strained_layer(s, 0.0)
L_tensor = 2 * (e31 - e33 * C13 / C33)
assert np.isclose(axial, -2 * C13 / C33 * s, rtol=1e-11)
assert np.isclose(P_tensor, L_tensor * s, rtol=1e-11)

# Split the fit using its numerical slope at zero, not its stored coefficients.
step = 1e-7
slope = (4 * fit_polarization(step) - fit_polarization(2 * step)) / (2 * step)
P_full = fit_polarization(s)
P_linear = slope * s
P_quadratic = P_full - P_linear
R = Q_TENSILE * s / L
assert np.isclose(P_quadratic / P_linear, R, rtol=1e-7)
assert np.isclose(1 - P_linear / P_full, R / (1 + R), rtol=1e-7)
assert 0.08 < R < 0.13
s_ten = brentq(lambda x: fit_polarization(x) / (slope * x) - 1.1, 1e-4, 0.1)
assert np.isclose(s_ten, 0.1 * L / Q_TENSILE, rtol=1e-6)

# One smooth curve can yield both one-sided quadratic coefficients.
B = (Q_TENSILE + Q_COMPRESSIVE) / 2
K = 3 * (Q_COMPRESSIVE - Q_TENSILE) / (5 * s)
grid = (np.arange(4000) + 0.5) * s / 4000
for sign, published in ((1, Q_TENSILE), (-1, Q_COMPRESSIVE)):
    x = sign * grid
    smooth = L * x + B * x**2 - K * x**3
    fitted = np.linalg.lstsq((x**2)[:, None], smooth - L * x, rcond=None)[0][0]
    assert np.isclose(fitted, published, rtol=1e-5)
R_smooth = (B * s**2 - K * s**3) / (L * s)

# Change of strain measure: s = sqrt(1+2*eta)-1.
eta, l_sym, q_sym = sp.symbols("eta l q")
s_of_eta = sp.sqrt(1 + 2 * eta) - 1
P_eta = l_sym * s_of_eta + q_sym * s_of_eta**2
second = sp.diff(P_eta, eta, 2).subs(eta, 0) / 2
assert sp.simplify(second - (q_sym - l_sym / 2)) == 0
Q_green = float(second.subs({l_sym: L, q_sym: Q_TENSILE}))
green_strain = s + s**2 / 2
R_green = Q_green * green_strain / L
assert 0.08 < R_green < 0.13


def threshold_potential(P_piezo):
    """Gate potential that gives zero field in charge-free GaN."""
    cells = 400
    h = 2 * d / cells
    top = np.arange(cells) >= cells // 2
    eps = np.where(top, eps_AlN, eps_GaN) / epsilon_0
    P = np.where(top, Psp_AlN + P_piezo, Psp_GaN) / epsilon_0
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0] = matrix[-1, -1] = 1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [eps[i - 1], -eps[i - 1] - eps[i], eps[i]]
        source[i] = h * (P[i] - P[i - 1])
    unit_gate = np.zeros(cells + 1)
    unit_gate[-1] = 1.0
    phi = np.linalg.solve(matrix, np.column_stack((source, unit_gate)))
    fields = -(phi[1] - phi[0]) / h
    return -fields[0] / fields[1]


sigma = Psp_GaN - Psp_AlN - P_full
sigma_linear = Psp_GaN - Psp_AlN - P_linear
V_full = threshold_potential(P_full)
V_linear = threshold_potential(P_linear)
field_threshold = sigma / eps_AlN
field_error = abs(P_quadratic) / eps_AlN
V_shift = -abs(Q_TENSILE) * s**2 * d / eps_AlN
assert np.isclose(V_full, -sigma * d / eps_AlN, rtol=1e-7)
assert np.isclose(V_full - V_linear, V_shift, rtol=1e-6)
field_on = (sigma - q_e * n_on) / eps_AlN

# Partial relaxation that exactly hides the quadratic correction.
r_hide = brentq(lambda r: fit_polarization((1 - r) * s) - P_linear, 0, 0.5)
r_formula = 1 - (np.sqrt(1 + 4 * R) - 1) / (2 * R)
assert np.isclose(r_hide, r_formula, rtol=1e-6)

# Field-induced strain adds to a clamped permittivity.
extra_permittivity = e33**2 / C33


def gauss_mismatch(field):
    induced = strained_layer(s, field)[1] - P_tensor
    return (eps_AlN * field + induced) / sigma - 1


field_free = brentq(gauss_mismatch, 0, 2 * field_threshold)
assert np.isclose(field_free, sigma / (eps_AlN + extra_permittivity), rtol=1e-8)
P_field = extra_permittivity * field_free
V_field = (field_threshold - field_free) * d

# Area convention and heating.
area_ratio = (a_AlN / a_GaN)**2
P_area = abs(Psp_AlN) * (1 - area_ratio)
hot_AlN = a_AlN * (1 + alpha_AlN * heating)
hot_GaN = a_GaN * (1 + alpha_GaN * heating)
P_hot = abs(fit_polarization(hot_GaN / hot_AlN - 1) - P_full)
P_pyro = pyro_difference * heating

# WKB tunnelling from the gate at threshold; the barrier must be triangular.
assert q_e * field_threshold * d > gate_barrier
exit_distance = gate_barrier / (q_e * field_threshold)


def decay(u):
    """Twice the decay constant times exit distance, at fraction u."""
    energy = gate_barrier * (1 - u)
    return 2 * np.sqrt(2 * tunnel_mass * energy) / hbar * exit_distance


wkb = quad(decay, 0, 1)[0]
wkb_formula = (4 * np.sqrt(2 * tunnel_mass) * gate_barrier**1.5
               / (3 * hbar * q_e * field_threshold))
assert np.isclose(wkb, wkb_formula, rtol=1e-7)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Fit slope L", L, "C/m2")
show("Tensile coefficient Q", Q_TENSILE, "C/m2")
show("Compressive coefficient Q", Q_COMPRESSIVE, "C/m2")
show("AlN lattice constant", a_AlN * 1e9, "nm", 4)
show("GaN lattice constant", a_GaN * 1e9, "nm", 4)
show("Basal strain", 100 * s, "%")
print(f"C13, C33: {C13/1e9:.0f}, {C33/1e9:.0f} GPa")
print(f"e31, e33: {e31:.2f}, {e33:.2f} C/m2")
show("Axial strain", 100 * axial, "%")
show("Linear polarization", 100 * P_linear, "uC/cm2")
show("Quadratic polarization", 100 * P_quadratic, "uC/cm2")
show("Full piezoelectric polarization", 100 * P_full, "uC/cm2")
show("Quadratic/linear ratio R", 100 * R, "%", 2)
show("Error relative to full value", 100 * R / (1 + R), "%", 2)
show("Strain for exactly 10 percent", 100 * s_ten, "%")
show("Smooth-curve even coefficient B", B, "C/m2")
show("Smooth-curve cubic coefficient K", K, "C/m2", 1)
show("Smooth-curve nonlinear/linear", 100 * R_smooth, "%", 2)
show("Green strain", 100 * green_strain, "%")
show("Green-strain quadratic coefficient", Q_green, "C/m2")
show("Green-strain ratio", 100 * R_green, "%", 2)
show("Spontaneous polarization AlN", 100 * Psp_AlN, "uC/cm2", 1)
show("Spontaneous polarization GaN", 100 * Psp_GaN, "uC/cm2", 1)
show("Interface charge, linear", 100 * sigma_linear, "uC/cm2")
show("Interface charge, full", 100 * sigma, "uC/cm2")
show("Omitted part of full charge", 100 * (1 - sigma_linear / sigma), "%", 2)
print(f"Equivalent electron density: {abs(P_quadratic)/q_e/1e4:.3e} cm^-2")
show("Barrier thickness", d * 1e9, "nm", 1)
show("AlN relative permittivity", eps_AlN / epsilon_0, "(no unit)", 1)
show("Field error", field_error / 1e8, "MV/cm")
show("Threshold contribution, linear", V_linear, "V")
show("Threshold contribution, full", V_full, "V")
show("Threshold shift", V_full - V_linear, "V")
show("Barrier field at threshold", field_threshold / 1e8, "MV/cm", 2)
print(f"On-state electron density: {n_on/1e4:.1e} cm^-2")
show("Barrier field in on-state", field_on / 1e8, "MV/cm", 2)
show("Rough breakdown field", breakdown_field / 1e8, "MV/cm", 0)
show("Threshold/breakdown field", field_threshold / breakdown_field, "(no unit)")
show("Tensor-law slope", L_tensor, "C/m2")
show("Tensor minus fit slope, relative", 100 * (L_tensor / L - 1), "%", 1)
show("Area-convention size", 100 * P_area, "uC/cm2")
show("Field-induced polarization", 100 * P_field, "uC/cm2")
show("Extra relative permittivity", extra_permittivity / epsilon_0, "(no unit)")
show("Its threshold change", V_field, "V")
show("Relaxation hiding the correction", 100 * r_hide, "%", 2)
show("Heating", heating, "K", 0)
print(f"Expansion AlN, GaN: {alpha_AlN:.1e}, {alpha_GaN:.1e} 1/K")
show("Thermal-misfit polarization", 100 * P_hot, "uC/cm2")
show("Pyroelectric allowance", 100 * P_pyro, "uC/cm2")
show("Gate barrier height", gate_barrier / q_e, "eV", 1)
show("Tunnelling mass", tunnel_mass / m_e, "electron masses", 1)
show("Tunnelling distance", exit_distance * 1e9, "nm", 2)
show("WKB exponent", wkb, "(no unit)", 2)
print(f"WKB transmission: {np.exp(-wkb):.1e} (no unit)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Fit slope L: -1.808 C/m2
Tensile coefficient Q: -7.888 C/m2
Compressive coefficient Q: 5.624 C/m2
AlN lattice constant: 0.3112 nm
GaN lattice constant: 0.3189 nm
Basal strain: 2.474 %
C13, C33: 110, 380 GPa
e31, e33: -0.60, 1.50 C/m2
Axial strain: -1.432 %
Linear polarization: -4.474 uC/cm2
Quadratic polarization: -0.483 uC/cm2
Full piezoelectric polarization: -4.956 uC/cm2
Quadratic/linear ratio R: 10.79 %
Error relative to full value: 9.74 %
Strain for exactly 10 percent: 2.292 %
Smooth-curve even coefficient B: -1.132 C/m2
Smooth-curve cubic coefficient K: 327.7 C/m2
Smooth-curve nonlinear/linear: 12.64 %
Green strain: 2.505 %
Green-strain quadratic coefficient: -6.984 C/m2
Green-strain ratio: 9.68 %
Spontaneous polarization AlN: -9.0 uC/cm2
Spontaneous polarization GaN: -3.4 uC/cm2
Interface charge, linear: 10.074 uC/cm2
Interface charge, full: 10.556 uC/cm2
Omitted part of full charge: 4.57 %
Equivalent electron density: 3.014e+12 cm^-2
Barrier thickness: 4.0 nm
AlN relative permittivity: 10.0 (no unit)
Field error: 0.545 MV/cm
Threshold contribution, linear: -4.551 V
Threshold contribution, full: -4.769 V
Threshold shift: -0.218 V
Barrier field at threshold: 11.92 MV/cm
On-state electron density: 3.0e+13 cm^-2
Barrier field in on-state: 6.49 MV/cm
Rough breakdown field: 12 MV/cm
Threshold/breakdown field: 0.994 (no unit)
Tensor-law slope: -2.068 C/m2
Tensor minus fit slope, relative: 14.4 %
Area-convention size: 0.429 uC/cm2
Field-induced polarization: 0.662 uC/cm2
Extra relative permittivity: 0.669 (no unit)
Its threshold change: 0.299 V
Relaxation hiding the correction: 8.95 %
Heating: 200 K
Expansion AlN, GaN: 4.2e-06, 5.6e-06 1/K
Thermal-misfit polarization: 0.063 uC/cm2
Pyroelectric allowance: 0.060 uC/cm2
Gate barrier height: 2.5 eV
Tunnelling mass: 0.3 electron masses
Tunnelling distance: 2.10 nm
WKB exponent: 12.40 (no unit)
WKB transmission: 4.1e-06 (no unit)
ALL CHECKS PASSED
```
